# Why a Greek Cross Needs Arms About One Width Long: a program that tests the result

```python
"""Greek-cross sheet resistor: error caused by equipotential end contacts.

Result under test:
    R_reported / Rs - 1 = -C exp(-2 pi L / w),   C = 2 exp(-pi/2) / ln 2,
to leading order, with R_reported = (pi / ln 2) (V4 - V3) / I.
Rs: sheet resistance; w: arm width; L: arm length; I: current from contact 1
to contact 2. Contacts 1, 2, 3, 4 lie right, top, left, bottom.
kappa: constant in 1 - zeta = kappa exp(-pi (x + i y) / w) far along an arm,
where zeta is the unit-disc coordinate and x starts at the arm mouth.
Calculations use w = 1 and Rs = 1 until the worked example.
"""
from functools import lru_cache
import numpy as np
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

pi = np.pi
kappa = np.sqrt(2) * np.exp(-pi / 4)
C = 2 * np.exp(-pi / 2) / np.log(2)
R_inf = np.log(2) / pi


# ---------- conformal map from the disc to the infinite cross ----------
def map_slope(t):
    return 2 * np.sqrt(2) / pi * np.sqrt(1 + t**4 + 0j) / (1 - t**4)


def map_closed(t):
    root = np.sqrt(1 + t**4 + 0j)
    return (np.log((root + np.sqrt(2) * t) / (1 - t**2))
            + np.arctan(np.sqrt(2) * t / root)) / pi


def map_by_quadrature(t):
    re = quad(lambda a: (t * map_slope(a * t)).real, 0, 1)[0]
    im = quad(lambda a: (t * map_slope(a * t)).imag, 0, 1)[0]
    return re + 1j * im


for point in (0.6 + 0.3j, 0.2 - 0.7j, 0.85 + 0.1j):
    assert abs(map_by_quadrature(point) - map_closed(point)) < 1e-8
corner = map_by_quadrature(np.exp(1j * pi / 4))
assert abs(corner - (0.5 + 0.5j)) < 1e-6
offset = quad(lambda t: map_slope(t).real - 1 / (pi * (1 - t)), 0, 1)[0]
kappa_quad = np.exp(pi * (offset - 0.5))
assert abs(kappa_quad - kappa) < 1e-6

# ---------- arm modes of the infinite cross, by inverting the map ----------
x_probe = 0.5
y = (np.arange(64) + 0.5) / 64 - 0.5
target = 0.5 + x_probe + 1j * y
t = 1 - kappa * np.exp(-pi * (x_probe + 1j * y))
for _ in range(30):
    t = t - (map_closed(t) - target) / map_slope(t)
assert np.max(abs(map_closed(t) - target)) < 1e-10
drive_mean, sense_mean, drive_amp = [], [], []
for arm in range(4):
    zeta = 1j**arm * t
    drive = np.log(abs((zeta - 1j) / (zeta - 1))) / pi
    sense = np.log(abs((zeta + 1) / (zeta + 1j))) / pi
    mode = 2 * np.sin(pi * y) * np.exp(pi * x_probe)
    amp_drive, amp_sense = np.mean(drive * mode), np.mean(sense * mode)
    assert abs(amp_drive * amp_sense - (kappa / (2 * pi))**2) < 1e-7
    assert abs(abs(amp_drive) - kappa / (2 * pi)) < 1e-7
    drive_amp.append(amp_drive)
    drive_mean.append(np.mean(drive))
    sense_mean.append(np.mean(sense))
assert abs(drive_mean[3] - drive_mean[2] - R_inf) < 1e-7
assert abs(sense_mean[0] - sense_mean[1] - R_inf) < 1e-7
assert abs(drive_mean[0] - drive_mean[1] - (2 * x_probe + 0.5)) < 1e-7


# ---------- finite-element network of the whole finite cross ----------
@lru_cache(maxsize=None)
def network(n, lengths, transfer=0.0):
    """Return (V4-V3)/I and (V1-V2)/I with n cells across one width.

    transfer = 0: ideal end contacts. Otherwise each arm continues for
    half a width under metal, with the given transfer length.
    """
    free = [int(round(a * n)) for a in lengths]
    pad = n // 2 if transfer else 0
    a1, a2, a3, a4 = [a + pad for a in free]
    shift = max(a1, a2, a3, a4) + 1
    size = n + 2 * shift + 1
    metal = size * size

    def label(i, j):
        node = (i + shift) * size + j + shift
        if not transfer:
            node = np.where(i == n + a1, metal, node)
            node = np.where(j == n + a2, metal + 1, node)
            node = np.where(i == -a3, metal + 2, node)
            node = np.where(j == -a4, metal + 3, node)
        return node

    boxes = [(0, n, 0, n), (n, n + a1, 0, n), (0, n, n, n + a2),
             (-a3, 0, 0, n), (0, n, -a4, 0)]
    start, end, cond = [], [], []
    for number, (i0, i1, j0, j1) in enumerate(boxes):
        i, j = [g.ravel() for g in np.meshgrid(
            np.arange(i0, i1), np.arange(j0, j1), indexing="ij")]
        p00, p10 = label(i, j), label(i + 1, j)
        p01, p11 = label(i, j + 1), label(i + 1, j + 1)
        for p, q in ((p00, p10), (p01, p11), (p00, p01), (p10, p11)):
            start.append(p)
            end.append(q)
            cond.append(np.full(p.size, 0.5))
        if transfer and number:
            depth = (i - n, j - n, -i - 1, -j - 1)[number - 1]
            under = depth >= free[number - 1]
            for p in (p00, p10, p01, p11):
                start.append(p[under])
                end.append(np.full(under.sum(), metal + number - 1))
                cond.append(np.full(under.sum(), 0.25 / (n * transfer)**2))
    start, end, cond = map(np.concatenate, (start, end, cond))
    names, index = np.unique(np.concatenate((start, end)),
                             return_inverse=True)
    index = index.ravel()
    p, q = index[:start.size], index[start.size:]
    total = names.size
    matrix = coo_matrix(
        (np.concatenate((cond, cond, -cond, -cond)),
         (np.concatenate((p, q, p, q)), np.concatenate((p, q, q, p)))),
        shape=(total, total)).tocsc()
    inner = total - 4
    coupling = matrix[:inner, inner:].toarray()
    solver = splu(matrix[:inner, :inner], permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options={"SymmetricMode": True})
    conductance = (matrix[inner:, inner:].toarray()
                   - coupling.T @ solver.solve(coupling))
    # contact 4 is the zero of potential
    v = np.zeros(4)
    v[:3] = np.linalg.solve(conductance[:3, :3], [1.0, -1.0, 0.0])
    return v[3] - v[2], v[0] - v[1]


def extrapolate(function, n):
    """Remove the h^(4/3) energy error of the re-entrant corners."""
    gain = 2**(4 / 3)
    return (gain * function(2 * n) - function(n)) / (gain - 1)


LONG = (2.5,) * 4


def network_error(lengths, n, transfer=0.0):
    return extrapolate(lambda m: network(m, lengths, transfer)[0]
                       / network(m, LONG)[0] - 1, n)


R_network = extrapolate(lambda m: network(m, LONG)[0], 32)
assert abs(R_network / R_inf - 1) < 2e-3
ratios = (0.25, 0.5, 0.75, 1.0, 1.5)
computed = {a: network_error((a,) * 4, 32) for a in ratios}
predicted = {a: -C * np.exp(-2 * pi * a) for a in ratios}
for a in ratios[1:]:
    # next order in exp(-2 pi L/w), plus the remaining grid error
    allowed = 2 * np.exp(-2 * pi * a) + 0.01
    assert abs(computed[a] / predicted[a] - 1) < allowed
rate = np.log(computed[1.0] / computed[1.5]) / 0.5
assert abs(rate / (2 * pi) - 1) < 5e-3

# one short arm at a time: every contact must give one quarter
shares = []
for arm in range(4):
    lengths = tuple(0.75 if k == arm else 2.5 for k in range(4))
    shares.append(network_error(lengths, 16) / predicted[0.75])
assert max(abs(s - 0.25) for s in shares) < 0.008

drive_network = extrapolate(lambda m: network(m, (1.0,) * 4)[1], 32)
assert abs(drive_network / 2.5 - 1) < 2e-3


def contact_factor(transfer):
    q = np.sqrt(pi**2 + 1 / transfer**2)
    return (q - pi) / (q + pi)


factor_network = network_error((0.75,) * 4, 32, 0.1) / computed[0.75]
assert abs(factor_network / contact_factor(0.1) - 1) < 0.03

# ---------- worked example: titanium film, rough typical parameters ----------
thickness = 50e-9          # m
resistivity = 80e-8        # ohm m
width = length = 10e-6     # m
current = 100e-6           # A
contact_resistivity = 1e-12  # ohm m^2
oxide, oxide_k = 300e-9, 1.4  # m, W/(m K)
temp_coeff = 3e-3          # 1/K, upper estimate; about 2e-3 is likelier here
edge_loss = 0.2e-6         # m removed from each edge
Rs = resistivity / thickness
R_ideal = Rs * R_inf
error = -C * np.exp(-2 * pi * length / width)
transfer_m = np.sqrt(contact_resistivity / Rs)
factor = contact_factor(transfer_m / width)
heating = (current / width)**2 * Rs * oxide / oxide_k
narrow = width - 2 * edge_loss
longer = length + edge_loss
error_etched = -C * np.exp(-2 * pi * longer / narrow)

print(f"kappa, closed form: {kappa:.6f}; quadrature: {kappa_quad:.6f}")
print(f"sine amplitude /(I Rs), size in each arm: {abs(drive_amp[0]):.5f}")
print(f"prefactor C: {C:.5f}")
print(f"R_inf/Rs, ln2/pi: {R_inf:.6f}; network: {R_network:.6f}")
print(f"decay rate times w, network: {rate:.4f}; 2 pi: {2 * pi:.4f}")
print("L/w, error from network (%), error from formula (%)")
for a in ratios:
    print(f"  {a:.2f}  {100 * computed[a]:.5f}  {100 * predicted[a]:.5f}")
print("share of error from contacts 1-4:",
      " ".join(f"{s:.4f}" for s in shares))
print(f"drive resistance/Rs at L=w, network: {drive_network:.4f}")
print(f"contact factor, L_T=0.1w, network: {factor_network:.4f}; "
      f"formula: {contact_factor(0.1):.4f}")
for goal in (1e-2, 1e-3, 1e-4):
    print(f"L/w for {100 * goal:g} % error: "
          f"{np.log(C / goal) / (2 * pi):.3f}")
print("Example: titanium film (rough typical inputs)")
print(f"thickness: {thickness * 1e9:.0f} nm")
print(f"resistivity: {resistivity * 1e8:.0f} microohm cm")
print(f"arm width and length: {width * 1e6:.0f} micrometre")
print(f"current: {current * 1e6:.0f} microampere")
print(f"true sheet resistance: {Rs:.3f} ohm per square")
print(f"four-terminal resistance, long arms: {R_ideal:.4f} ohm")
print(f"four-terminal resistance, L=w: {R_ideal * (1 + error):.4f} ohm")
print(f"signal, L=w: {current * R_ideal * (1 + error) * 1e6:.2f} microvolt")
print(f"reported sheet resistance: {Rs * (1 + error):.4f} ohm per square")
print(f"end-contact error: {100 * error:.4f} %")
print(f"drive resistance between contacts 1 and 2: "
      f"{Rs * (2 * length / width + 0.5):.2f} ohm")
print(f"contact resistivity: {contact_resistivity * 1e4:.1e} ohm cm2")
print(f"transfer length: {transfer_m * 1e6:.3f} micrometre")
print(f"contact factor: {factor:.3f}; error: {100 * error * factor:.4f} %")
print(f"oxide: {oxide * 1e9:.0f} nm, {oxide_k:.1f} W/(m K)")
print(f"Joule heating of an arm above the substrate: {heating * 1e3:.3f} mK")
print(f"temperature coefficient, upper estimate: {100 * temp_coeff:.2f} %/K")
print(f"resistance change from heating: {100 * temp_coeff * heating:.6f} %")
print(f"resistance change for 1 K: {100 * temp_coeff:.2f} %")
print(f"edge loss: {edge_loss * 1e6:.1f} micrometre per edge")
print(f"width change: {100 * (narrow / width - 1):.1f} %")
print(f"end-contact error after edge loss: {100 * error_etched:.4f} %")
print("all tests passed")
```

Output:

```
kappa, closed form: 0.644794; quadrature: 0.644794
sine amplitude /(I Rs), size in each arm: 0.10262
prefactor C: 0.59981
R_inf/Rs, ln2/pi: 0.220636; network: 0.220650
decay rate times w, network: 6.2875; 2 pi: 6.2832
L/w, error from network (%), error from formula (%)
  0.25  -12.13857  -12.46890
  0.50  -2.57360  -2.59203
  0.75  -0.53755  -0.53883
  1.00  -0.11182  -0.11201
  1.50  -0.00482  -0.00484
share of error from contacts 1-4: 0.2488 0.2488 0.2488 0.2488
drive resistance/Rs at L=w, network: 2.4997
contact factor, L_T=0.1w, network: 0.5380; formula: 0.5388
L/w for 1 % error: 0.652
L/w for 0.1 % error: 1.018
L/w for 0.01 % error: 1.385
Example: titanium film (rough typical inputs)
thickness: 50 nm
resistivity: 80 microohm cm
arm width and length: 10 micrometre
current: 100 microampere
true sheet resistance: 16.000 ohm per square
four-terminal resistance, long arms: 3.5302 ohm
four-terminal resistance, L=w: 3.5262 ohm
signal, L=w: 352.62 microvolt
reported sheet resistance: 15.9821 ohm per square
end-contact error: -0.1120 %
drive resistance between contacts 1 and 2: 40.00 ohm
contact resistivity: 1.0e-08 ohm cm2
transfer length: 0.250 micrometre
contact factor: 0.855; error: -0.0957 %
oxide: 300 nm, 1.4 W/(m K)
Joule heating of an arm above the substrate: 0.343 mK
temperature coefficient, upper estimate: 0.30 %/K
resistance change from heating: 0.000103 %
resistance change for 1 K: 0.30 %
edge loss: 0.2 micrometre per edge
width change: -4.0 %
end-contact error after edge loss: -0.0756 %
all tests passed
```
